# The Exact Sum Rule for the Nuclear Frequencies of Si:P: verification in Python

```python
"""
Result under test: for a donor with electron spin 1/2 and nuclear spin 1/2,
    H/h = ge*B*Sz - gn*B*Iz + A S.I      (B along z, B >= 0)
the signed nuclear frequencies
    f_up = E(up,UP) - E(up,DOWN),   f_dn = E(down,DOWN) - E(down,UP)
obey f_up + f_dn = A at every field.
First label: electron spin; second label (capitals): nuclear spin.
ge, gn: electron and nuclear frequency per tesla (MHz/T); A in MHz; B in T.
Levels are labelled by their largest overlap with the product states.
At zero field the triplet is degenerate and this labelling is arbitrary: f_up and
f_dn may come out exchanged, while their sum is unaffected. For A > 0 the limit of
vanishing field is f_up = 0, f_dn = A, as in closed_form.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, linear_sum_assignment

half_x = np.array([[0, 1], [1, 0]], complex) / 2
half_y = np.array([[0, -1j], [1j, 0]], complex) / 2
half_z = np.array([[1, 0], [0, -1]], complex) / 2
one = np.eye(2)
S = [np.kron(m, one) for m in (half_x, half_y, half_z)]
I = [np.kron(one, m) for m in (half_x, half_y, half_z)]


def hamiltonian(B, ge, gn, tensor, electron_field=(0.0, 0.0, 0.0)):
    """Spin Hamiltonian in MHz; electron_field (T) acts on the electron only."""
    H = B * (ge * S[2] - gn * I[2])
    for i in range(3):
        H = H + ge * electron_field[i] * S[i]
        for j in range(3):
            H = H + tensor[i, j] * S[i] @ I[j]
    return H


def labelled_levels(H):
    """Energies and vectors ordered as upUP, upDOWN, downUP, downDOWN."""
    energy, vector = np.linalg.eigh(H)
    _, column = linear_sum_assignment(-np.abs(vector) ** 2)
    return energy[column], vector[:, column]


def signed_frequencies(H):
    e, _ = labelled_levels(H)
    return e[0] - e[1], e[3] - e[2]


def closed_form(B, ge, gn, A):
    """Returns f_up, f_dn and the exact shift s beyond first order."""
    total = (ge + gn) * B
    s = (np.hypot(total, A) - total) / 2
    return A / 2 - gn * B - s, A / 2 + gn * B + s, s


# ---- rough, rounded parameters of phosphorus in silicon
A = 120.0
g_electron, g_nucleus = 2.0, 2.3
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]
ge = g_electron * mu_B / const.h / 1e6
gn = g_nucleus * mu_N / const.h / 1e6
iso = A * np.eye(3)

# ---- sum rule and closed forms for random parameters, both signs of A and gn
rng = np.random.default_rng(7)
for _ in range(300):
    a = rng.uniform(-300, 300)
    e_rate, n_rate = rng.uniform(5e3, 4e4), rng.uniform(-50, 50)
    field = 10 ** rng.uniform(-4, 1)
    pair = signed_frequencies(hamiltonian(field, e_rate, n_rate, a * np.eye(3)))
    assert abs(sum(pair) - a) < 1e-7      # rounding of levels up to 2e5 MHz
    assert np.allclose(pair, closed_form(field, e_rate, n_rate, a)[:2],
                       rtol=0, atol=1e-7)

print("Inputs (rough, rounded Si:P values)")
print(f"A = {A:.1f} MHz, g = {g_electron:.1f}, gn = {g_nucleus:.1f}")
print(f"electron rate = {ge:.2f} MHz/T, nuclear rate = {gn:.4f} MHz/T")

# ---- field table, with the transverse drive on each nuclear line
Fy = S[1] + I[1]
drive = ge * S[0] - gn * I[0]
print("Frequencies from diagonalization (MHz); up/dn labels arbitrary at zero field")
for B in (0.0, 0.01, 0.35, 3.0, 5.0):
    H = hamiltonian(B, ge, gn, iso)
    fu, fd = signed_frequencies(H)
    assert abs(fu + fd - A) < 1e-8
    print(f"B = {B:.2f} T: f_up = {fu + 0.0:.4f}, f_dn = {fd:.4f}, "
          f"sum = {fu + fd:.6f}, |f_up|+|f_dn| = {abs(fu) + abs(fd):.4f}")
    if B > 0:
        _, v = labelled_levels(H)
        gain = []
        for first, second, f in ((0, 1, fu), (3, 2, fd)):
            element = abs(v[:, first].conj() @ drive @ v[:, second])
            rotation = abs(v[:, first].conj() @ Fy @ v[:, second])
            assert abs(element - abs(f) * rotation / B) < 1e-6 * ge
            gain.append(element / (gn / 2))
        print(f"   drive relative to bare nucleus: up {gain[0]:.3f}, "
              f"down {gain[1]:.3f}")

# ---- field where f_up changes sign
B0 = brentq(lambda b: signed_frequencies(hamiltonian(b, ge, gn, iso))[0], 2, 5)
B0_formula = A * (ge - gn) / (2 * ge * gn)
assert abs(B0 - B0_formula) < 1e-7
print(f"sign change of f_up: B0 = {B0:.4f} T (root), {B0_formula:.4f} T (formula)")

# ---- details at 0.35 T
B = 0.35
fu, fd = signed_frequencies(hamiltonian(B, ge, gn, iso))
shift = (fd - fu) / 2 - gn * B
shift_estimate = A ** 2 / (4 * (ge + gn) * B)
assert abs(shift / shift_estimate - 1) < 1e-3
print("Details at B = 0.35 T")
print(f"nu_e = {ge * B:.2f} MHz, nu_n = {gn * B:.4f} MHz")
print(f"first-order f_up = {A / 2 - gn * B:.4f} MHz, "
      f"f_dn = {A / 2 + gn * B:.4f} MHz")
print(f"shift s = {shift:.5f} MHz, estimate A^2/4(nu_e+nu_n) = "
      f"{shift_estimate:.5f} MHz")
field_step = 1e-4
fd_moved = signed_frequencies(hamiltonian(B + field_step, ge, gn, iso))[1]
print(f"error of sum if f_dn is read {field_step * 1e3:.1f} mT higher = "
      f"{(fu + fd_moved - A) * 1e3:.3f} kHz")

# ---- anisotropic coupling: axis along B, then tilted
T = 1.0
print(f"What-if axial anisotropy T = {T:.1f} MHz at 0.35 T")
for degrees in (0, 45):
    angle = np.radians(degrees)
    axis = np.array([np.sin(angle), 0, np.cos(angle)])
    tensor = iso + T * (3 * np.outer(axis, axis) - np.eye(3))
    total = sum(signed_frequencies(hamiltonian(B, ge, gn, tensor)))
    excess = total - tensor[2, 2]
    if degrees == 0:
        assert abs(excess) < 1e-8
    else:
        assert abs(excess) > 1e-3         # sum differs from Azz at this tilt
    print(f"axis at {degrees} deg: sum = {total:.5f} MHz, "
          f"Azz = {tensor[2, 2]:.5f} MHz")

# ---- frozen field of 29Si nuclei acting on the electron
silicon_field = 2e-4
print(f"Frozen 29Si field on the electron (rough) = {silicon_field * 1e3:.1f} mT")
for b in (0.01, 0.35):
    along = sum(signed_frequencies(
        hamiltonian(b, ge, gn, iso, (0, 0, silicon_field)))) - A
    across = sum(signed_frequencies(
        hamiltonian(b, ge, gn, iso, (silicon_field, 0, 0)))) - A
    assert abs(along) < 1e-8
    assert abs(across) > 1e-8             # transverse field does not drop out
    print(f"B = {b:.2f} T: change of sum by transverse field = "
          f"{across * 1e6:.3g} Hz")

# ---- diamagnetic contraction of a hydrogenic 1s envelope
# In units of the envelope radius and its Hartree, the spherical part of the
# diamagnetic energy is lam*r^2 with lam = (e a^2 B/hbar)^2/12.


def origin_density(lam, points=4000, r_max=25.0):
    step = r_max / (points + 1)
    r = step * np.arange(1, points + 1)
    diagonal = 1 / step ** 2 - 1 / r + lam * r ** 2
    off = np.full(points - 1, -0.5 / step ** 2)
    _, u = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    u = u[:, 0] / np.sqrt(step * np.sum(u[:, 0] ** 2))
    return (u[0] / step) ** 2


lam = 1e-4
slope = (origin_density(lam) - origin_density(-lam)) / (2 * lam * origin_density(0))
assert abs(slope / 11 - 1) < 0.02         # finite grid step
radius = 2e-9
print(f"Diamagnetic contraction, envelope radius (rough) = {radius * 1e9:.1f} nm")
print(f"density slope from radial diagonalization = {slope:.3f} (formula: 11)")
for b in (0.35, 5.0):
    reduced_field = const.e * radius ** 2 * b / const.hbar
    fraction = 11 * reduced_field ** 2 / 12
    print(f"B = {b:.2f} T: relative change of A = {fraction:.2e}, "
          f"change of A = {fraction * A * 1e3:.3f} kHz")

# ---- temperature and neighbouring donors
temperature, splitting = 8.0, 12e-3
thermal = const.k * temperature / const.e
weight = 5 * np.exp(-splitting / thermal)
excited = weight / (1 + weight)
print(f"T = {temperature:.1f} K: kT = {thermal * 1e3:.3f} meV, "
      f"valley-orbit gap (rough) = {splitting * 1e3:.0f} meV")
print(f"excited fraction = {excited:.2e}, loss of A = {excited * A * 1e6:.3f} Hz")
density_cm3 = 1e15
spacing = (density_cm3 * 1e6) ** (-1 / 3)
dipolar = (const.mu_0 * (g_electron * mu_B) ** 2
           / (4 * np.pi * const.h * spacing ** 3))
print(f"donor density = {density_cm3:.0e} cm^-3: n^(-1/3) = "
      f"{spacing * 1e9:.1f} nm, dipolar coupling = {dipolar:.1f} Hz")
print("OK")
```

Output:

```
Inputs (rough, rounded Si:P values)
A = 120.0 MHz, g = 2.0, gn = 2.3
electron rate = 27992.49 MHz/T, nuclear rate = 17.5320 MHz/T
Frequencies from diagonalization (MHz); up/dn labels arbitrary at zero field
B = 0.00 T: f_up = 120.0000, f_dn = 0.0000, sum = 120.000000, |f_up|+|f_dn| = 120.0000
B = 0.01 T: f_up = 47.5133, f_dn = 72.4867, sum = 120.000000, |f_up|+|f_dn| = 120.0000
   drive relative to bare nucleus: up 319.952, down 321.911
B = 0.35 T: f_up = 53.4966, f_dn = 66.5034, sum = 120.000000, |f_up|+|f_dn| = 120.0000
   drive relative to bare nucleus: up 8.771, down 10.771
B = 3.00 T: f_up = 7.3613, f_dn = 112.6387, sum = 120.000000, |f_up|+|f_dn| = 120.0000
   drive relative to bare nucleus: up 0.140, down 2.140
B = 5.00 T: f_up = -27.6855, f_dn = 147.6855, sum = 120.000000, |f_up|+|f_dn| = 175.3711
   drive relative to bare nucleus: up 0.316, down 1.684
sign change of f_up: B0 = 3.4202 T (root), 3.4202 T (formula)
Details at B = 0.35 T
nu_e = 9797.37 MHz, nu_n = 6.1362 MHz
first-order f_up = 53.8638 MHz, f_dn = 66.1362 MHz
shift s = 0.36720 MHz, estimate A^2/4(nu_e+nu_n) = 0.36722 MHz
error of sum if f_dn is read 0.1 mT higher = 1.648 kHz
What-if axial anisotropy T = 1.0 MHz at 0.35 T
axis at 0 deg: sum = 122.00000 MHz, Azz = 122.00000 MHz
axis at 45 deg: sum = 120.50946 MHz, Azz = 120.50000 MHz
Frozen 29Si field on the electron (rough) = 0.2 mT
B = 0.01 T: change of sum by transverse field = 0.205 Hz
B = 0.35 T: change of sum by transverse field = 0.207 Hz
Diamagnetic contraction, envelope radius (rough) = 2.0 nm
density slope from radial diagonalization = 11.000 (formula: 11)
B = 0.35 T: relative change of A = 4.15e-06, change of A = 0.498 kHz
B = 5.00 T: relative change of A = 8.46e-04, change of A = 101.560 kHz
T = 8.0 K: kT = 0.689 meV, valley-orbit gap (rough) = 12 meV
excited fraction = 1.38e-07, loss of A = 16.538 Hz
donor density = 1e+15 cm^-3: n^(-1/3) = 100.0 nm, dipolar coupling = 51.9 Hz
OK
```
